# Random bidentate adsorption on a six-site hydroxyl ring: a numerical check

```python
"""Random bidentate adsorption on a ring of six hydroxyl sites.

Result under test: if every free adjacent pair is equally likely to react,
binding is irreversible and bound molecules are immobile, the jammed ring has
mean occupied fraction theta = 8/9 and is completely filled with p = 2/3.

Symbols: k = reaction rate per free pair, x = k * time,
w = factor on the pair rate for each occupied neighbouring site.
A ring state is a bit mask: bit i is 1 when site i is occupied.
Pair i consists of sites i and i+1, counted around the ring.
"""
from fractions import Fraction
from itertools import permutations
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

SITES = 6
FULL = (1 << SITES) - 1


def pair_bits(i, n=SITES):
    return (1 << i) | (1 << ((i + 1) % n))


def free_pairs(mask, n=SITES):
    return [i for i in range(n) if (mask & pair_bits(i, n)) == 0]


def occupied_neighbours(mask, i, n=SITES):
    return ((mask >> ((i - 1) % n)) & 1) + ((mask >> ((i + 2) % n)) & 1)


def histories(n=SITES, w=Fraction(1), mask=0, placed=(), prob=Fraction(1)):
    """All ordered adsorption histories up to jamming, with probabilities."""
    choices = free_pairs(mask, n)
    if not choices:
        return [(prob, placed, mask)]
    weights = [w ** occupied_neighbours(mask, i, n) for i in choices]
    total = sum(weights)
    result = []
    for i, weight in zip(choices, weights):
        result += histories(n, w, mask | pair_bits(i, n), placed + (i,),
                            prob * weight / total)
    return result


def summary(history_list, n=SITES):
    p_full = sum(p for p, placed, m in history_list if 2 * len(placed) == n)
    theta = sum(p * 2 * len(placed) for p, placed, m in history_list) / n
    return p_full, theta


# Exact enumeration of the equal-rate process
all_histories = histories()
p_full, theta_jam = summary(all_histories)
assert p_full == Fraction(2, 3)
assert theta_jam == Fraction(8, 9)
assert len(all_histories) == 18
assert all(p == Fraction(1, 18) for p, placed, m in all_histories)
n_full_histories = sum(m == FULL for p, placed, m in all_histories)
assert n_full_histories == 12

# Independent road: all priority orders, with blocked attempts skipped
orders = list(permutations(range(SITES)))
full_orders = 0
sites_filled = 0
for order in orders:
    mask = 0
    for i in order:
        if (mask & pair_bits(i)) == 0:
            mask |= pair_bits(i)
    full_orders += mask == FULL
    sites_filled += bin(mask).count("1")
assert Fraction(full_orders, len(orders)) == p_full
assert Fraction(sites_filled, SITES * len(orders)) == theta_jam

# Random trials in which attempts on blocked pairs are rejected
rng = random.Random(12345)
trials = 20000
trial_full = 0
for trial in range(trials):
    mask = 0
    while free_pairs(mask):
        i = rng.randrange(SITES)
        if (mask & pair_bits(i)) == 0:
            mask |= pair_bits(i)
    trial_full += mask == FULL
trial_fraction = trial_full / trials
standard_error = (float(p_full * (1 - p_full)) / trials) ** 0.5
assert abs(trial_fraction - float(p_full)) < 5 * standard_error

# Equal weighting of final patterns is a different, incorrect average
patterns = {frozenset(placed) for p, placed, m in all_histories}
full_patterns = sum(len(pattern) == 3 for pattern in patterns)
pattern_p = Fraction(full_patterns, len(patterns))
pattern_theta = Fraction(sum(2 * len(s) for s in patterns),
                         SITES * len(patterns))
assert (len(patterns), full_patterns) == (5, 2)
assert pattern_theta == Fraction(4, 5)


# Full master equation on all 64 bit masks
def state_probabilities(x, w=1.0):
    generator = np.zeros((FULL + 1, FULL + 1))
    for old in range(FULL + 1):
        for i in free_pairs(old):
            rate = w ** occupied_neighbours(old, i)
            generator[old | pair_bits(i), old] += rate
            generator[old, old] -= rate
    return expm(generator * x)[:, 0]


site_counts = np.array([bin(m).count("1") for m in range(FULL + 1)])
has_free_pair = np.array([bool(free_pairs(m)) for m in range(FULL + 1)])


def mean_occupancy(probabilities):
    return float(probabilities @ site_counts) / SITES


def occupancy_deficit(x):
    return (2 / 5 * np.exp(-x) + 4 / 9 * np.exp(-3 * x)
            + 2 / 45 * np.exp(-6 * x))


for x in (0.0, 0.05, 0.3, 1.0, 3.0, 8.0):
    probabilities = state_probabilities(x)
    derived = (np.exp(-6 * x),
               2 * (np.exp(-3 * x) - np.exp(-6 * x)),
               6 / 5 * np.exp(-x) - 2 * np.exp(-3 * x)
               + 4 / 5 * np.exp(-6 * x))
    for molecules, formula in enumerate(derived):
        selected = (site_counts == 2 * molecules) & has_free_pair
        assert abs(probabilities[selected].sum() - formula) < 1e-11
    assert abs(mean_occupancy(probabilities)
               - (float(theta_jam) - occupancy_deficit(x))) < 1e-11

# Crowding law checked by weighted enumeration
for w in (Fraction(1, 10), Fraction(1, 3), Fraction(2)):
    weighted_p, weighted_theta = summary(histories(w=w))
    assert weighted_p == 2 * w / (1 + 2 * w)
    assert weighted_theta == (2 + weighted_p) / 3

# Every one-site move in a jammed incomplete ring creates a free pair
helpful_counts = set()
for p, placed, mask in all_histories:
    if mask == FULL:
        continue
    helpful = 0
    for i in placed:
        without = mask ^ pair_bits(i)
        for shift in (-1, 1):
            target = pair_bits((i + shift) % SITES)
            if (without & target) == 0 and free_pairs(without | target):
                helpful += 1
    helpful_counts.add(helpful)
assert helpful_counts == {4}
helpful_moves = helpful_counts.pop()

# Mean filled sites on open rows gives the mean for a ring of any size
long_ring = 100
row_filled = [0.0, 0.0]
for n in range(2, long_ring):
    row_filled.append(2 + 2 * sum(row_filled[:n - 1]) / (n - 1))


def ring_occupancy(n):
    return (2 + row_filled[n - 2]) / n


for n in range(4, 10):
    enumerated = float(summary(histories(n=n), n)[1])
    assert abs(ring_occupancy(n) - enumerated) < 1e-12
long_theta = ring_occupancy(long_ring)
assert abs(long_theta - (1 - np.exp(-2))) < 1e-11

# Worked example: TiCl4 pulse for TiO2 growth, rough typical inputs
temperature = 473.0             # K
pressure_torr = 0.1             # Torr
pulse = 0.1                     # s
oh_density = 3.0                # 1/nm2
reaction_probability = 1e-3     # per impact on the fresh surface
oxide_density = 3.9             # g/cm3
crowding_energy = 0.05          # eV per occupied neighbouring site
attempt_frequency = 1e13        # 1/s, for motion of a bound molecule
mass_ti, mass_cl, mass_o = 47.867, 35.45, 15.999    # g/mol
molar_precursor = mass_ti + 4 * mass_cl
molar_oxide = mass_ti + 2 * mass_o

thermal_joule = const.k * temperature
thermal_ev = thermal_joule / const.e
mass = molar_precursor * 1e-3 / const.N_A
pressure = pressure_torr * const.torr
flux_si = pressure / np.sqrt(2 * np.pi * mass * thermal_joule)
speed_scale = np.sqrt(thermal_joule / mass)
scaled_integral = quad(lambda u: u * np.exp(-u * u / 2)
                       / np.sqrt(2 * np.pi), 0, 12)[0]
flux_quadrature = pressure / thermal_joule * speed_scale * scaled_integral
assert abs(flux_si / flux_quadrature - 1) < 1e-9
flux = flux_si * 1e-18
pair_rate = reaction_probability * flux / oh_density
x_pulse = pair_rate * pulse
end_state = state_probabilities(x_pulse)
theta_pulse = mean_occupancy(end_state)
x_99 = brentq(lambda x: occupancy_deficit(x) - 0.01 * float(theta_jam), 0, 30)
time_99 = x_99 / pair_rate

ti_density = oh_density * float(theta_jam) / 2
unit_volume = molar_oxide / (oxide_density * const.N_A) * 1e21
growth_jam = ti_density * unit_volume
growth_pulse = oh_density * theta_pulse / 2 * unit_volume

# Sizes of neglected effects for the same example
w_crowd = float(np.exp(-crowding_energy / thermal_ev))
crowd_p, crowd_theta = summary(histories(w=w_crowd, prob=1.0))
crowd_pulse = mean_occupancy(state_probabilities(x_pulse, w_crowd))
assert abs(mean_occupancy(state_probabilities(1e4, w_crowd))
           - crowd_theta) < 1e-9
no_third_theta = float(sum(p * 2 * min(len(placed), 2)
                           for p, placed, m in all_histories) / SITES)
mean_molecules = sum(p * len(placed) for p, placed, m in all_histories)
lone_sites = sum(p * (SITES - 2 * len(placed))
                 for p, placed, m in all_histories)
extra_ti = float(lone_sites / mean_molecules)
move_barrier = thermal_ev * np.log(helpful_moves * attempt_frequency * pulse)

print("RING MODEL")
print(f"Ordered histories: {len(all_histories)}; filling: {n_full_histories}")
print(f"Priority orders: {len(orders)}; filling: {full_orders}")
print(f"Probability of complete filling: {p_full} = {float(p_full):.4f}")
print(f"Mean molecules per ring: {mean_molecules}")
print(f"Mean lone sites per ring: {lone_sites}")
print(f"Mean jammed occupancy: {theta_jam} = {float(theta_jam):.4f}")
print(f"Random trials: {trials}; filled fraction: {trial_fraction:.4f}")
print(f"Standard error of filled fraction: {standard_error:.4f}")
print(f"Final patterns: {len(patterns)}; full patterns: {full_patterns}")
print(f"Equal-pattern filling (incorrect weighting): {pattern_p}")
print(f"Equal-pattern occupancy (incorrect weighting): {pattern_theta}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"Temperature: {temperature:.0f} K")
print(f"TiCl4 pressure: {pressure_torr:.1f} Torr")
print(f"Pulse length: {pulse:.1f} s")
print(f"Hydroxyl density: {oh_density:.1f} per nm2")
print(f"Ring density: {oh_density / SITES:.2f} per nm2")
print(f"Reaction probability per impact: {reaction_probability:.3f}")
print(f"TiO2 density: {oxide_density:.1f} g/cm3")
print(f"TiCl4 molar mass: {molar_precursor:.2f} g/mol")
print(f"TiO2 molar mass: {molar_oxide:.2f} g/mol")
print("EXAMPLE RESULTS")
print(f"Impact flux: {flux:.3e} per nm2 per s")
print(f"Rate per free pair k: {pair_rate:.2f} per s")
print(f"Scaled pulse length x = k t: {x_pulse:.3f}")
print(f"Occupancy at pulse end: {theta_pulse:.4f}")
print(f"Filled-ring fraction at pulse end: {end_state[FULL]:.4f}")
print(f"Scaled time to 99% of jammed limit: {x_99:.3f}")
print(f"Time to 99% of jammed limit: {time_99:.4f} s")
print(f"Ti density at jamming: {ti_density:.3f} per nm2")
print(f"Volume per TiO2 unit: {unit_volume:.5f} nm3")
print(f"Thickness per cycle at jamming: {growth_jam:.4f} nm")
print(f"Thickness per cycle for this pulse: {growth_pulse:.4f} nm")
print("NEGLECTED EFFECTS")
print(f"Thermal energy: {thermal_ev:.5f} eV")
print(f"Chosen crowding energy per neighbour: {crowding_energy:.2f} eV")
print(f"Crowding rate factor w: {w_crowd:.4f}")
print(f"Filling with crowding, long exposure: {crowd_p:.4f}")
print(f"Occupancy with crowding, long exposure: {crowd_theta:.4f}")
print(f"Occupancy with crowding, pulse end: {crowd_pulse:.4f}")
print(f"Occupancy if a third molecule never fits: {no_third_theta:.4f}")
print(f"Extra Ti if all lone OH bind singly: {100 * extra_ti:.1f} %")
print(f"Attempt frequency for motion: {attempt_frequency:.0e} per s")
print(f"One-site moves that undo jamming: {helpful_moves}")
print(f"Barrier for one such move per pulse: {move_barrier:.3f} eV")
print(f"Occupancy of a {long_ring}-site ring: {long_theta:.4f}")
print("all tests passed")
```

Running it gives:

```
RING MODEL
Ordered histories: 18; filling: 12
Priority orders: 720; filling: 480
Probability of complete filling: 2/3 = 0.6667
Mean molecules per ring: 8/3
Mean lone sites per ring: 2/3
Mean jammed occupancy: 8/9 = 0.8889
Random trials: 20000; filled fraction: 0.6696
Standard error of filled fraction: 0.0033
Final patterns: 5; full patterns: 2
Equal-pattern filling (incorrect weighting): 2/5
Equal-pattern occupancy (incorrect weighting): 4/5
EXAMPLE INPUTS (rough typical values)
Temperature: 473 K
TiCl4 pressure: 0.1 Torr
Pulse length: 0.1 s
Hydroxyl density: 3.0 per nm2
Ring density: 0.50 per nm2
Reaction probability per impact: 0.001
TiO2 density: 3.9 g/cm3
TiCl4 molar mass: 189.67 g/mol
TiO2 molar mass: 79.86 g/mol
EXAMPLE RESULTS
Impact flux: 1.173e+05 per nm2 per s
Rate per free pair k: 39.09 per s
Scaled pulse length x = k t: 3.909
Occupancy at pulse end: 0.8809
Filled-ring fraction at pulse end: 0.6426
Scaled time to 99% of jammed limit: 3.807
Time to 99% of jammed limit: 0.0974 s
Ti density at jamming: 1.333 per nm2
Volume per TiO2 unit: 0.03400 nm3
Thickness per cycle at jamming: 0.0453 nm
Thickness per cycle for this pulse: 0.0449 nm
NEGLECTED EFFECTS
Thermal energy: 0.04076 eV
Chosen crowding energy per neighbour: 0.05 eV
Crowding rate factor w: 0.2933
Filling with crowding, long exposure: 0.3697
Occupancy with crowding, long exposure: 0.7899
Occupancy with crowding, pulse end: 0.6946
Occupancy if a third molecule never fits: 0.6667
Extra Ti if all lone OH bind singly: 25.0 %
Attempt frequency for motion: 1e+13 per s
One-site moves that undo jamming: 4
Barrier for one such move per pulse: 1.183 eV
Occupancy of a 100-site ring: 0.8647
all tests passed
```
